# Boron Partition Across a Coherent Silicon/Silicon-Germanium Interface: a program that tests the result

```python
"""Boron equilibrium across a coherent Si / Si(1-x)Ge(x) interface.
Result under test (S = silicon, L = alloy layer, N = boron density):
  m = N_L/N_S = K p_S / sqrt(n_iL^2 + K N_S p_S),  K = s v
  s = (1-x) (1-x+x exp(-w/kT))^4 exp(-W/kT),  W = 2 Omega M kappa x beta
  v = (Nv_L/Nv_S) exp(dEv/kT)
w: B-Ge bond exchange energy; W: strain energy of one boron atom;
M: biaxial modulus; kappa, beta: lattice expansion per Ge, B site fraction;
p: hole density; n_i: intrinsic density; dEv: valence-band offset.
Energies in eV, densities in cm^-3, lengths in nm, moduli in GPa.
"""
import numpy as np
from math import comb
from scipy.constants import k as k_B, e as q_e, epsilon_0
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize, minimize_scalar

# Chosen inputs: rough values for boron in Si/SiGe at annealing temperature
T = 1123.0
kT = k_B * T / q_e
x = 0.20
N_S = 1.0e19
site_density = 5.0e22
C11, C12 = 166.0, 64.0
kappa, beta = 0.042, -0.27
w = 0.04
dEv = 0.15
gap_S, gap_L = 0.83, 0.66
Nv_S, Nc_S = 2.2e20, 2.0e20
Nv_L, Nc_L = 0.6 * Nv_S, 0.7 * Nc_S
eps_r = 11.7
layer_nm = 10.0

GPa_nm3 = 1e9 * 1e-27 / q_e
omega = 1e21 / site_density
M = C11 + C12 - 2 * C12**2 / C11
OM = omega * M * GPa_nm3
W = 2 * OM * kappa * x * beta
ni_S = np.sqrt(Nc_S * Nv_S * np.exp(-gap_S / kT))
ni_L = np.sqrt(Nc_L * Nv_L * np.exp(-gap_L / kT))
v = Nv_L / Nv_S * np.exp(dEv / kT)


def bond_factor(bond):
    return (1 - x + x * np.exp(-bond / kT))**4


def closed_ratio(N, K):
    p = N / 2 + np.sqrt(N**2 / 4 + ni_S**2)
    return K * p / np.sqrt(ni_L**2 + K * N * p)


chem = (1 - x) * bond_factor(w)
strain = np.exp(-W / kT)
s = chem * strain
K = s * v
m = closed_ratio(N_S, K)
p_S = N_S / 2 + np.sqrt(N_S**2 / 4 + ni_S**2)
N_L = m * N_S
p_L = N_L / 2 + np.sqrt(N_L**2 / 4 + ni_L**2)
fermi = v * p_S / p_L

# 1. Chemical factor from explicit bonds on a random diamond lattice
rng = np.random.default_rng(7)
cells = 60
ge_a = rng.random((cells,) * 3) < x
ge_b = rng.random((cells,) * 3) < x
E_SiSi, E_SiGe, E_BSi = -2.30, -2.15, -2.90
E_BGe = w + E_SiGe + E_BSi - E_SiSi
neighbours = [ge_b] + [np.roll(ge_b, 1, axis=a) for a in range(3)]
energy_boron = sum(np.where(g, E_BGe, E_BSi) for g in neighbours)
energy_si = sum(np.where(g, E_SiGe, E_SiSi) for g in neighbours)
exchange = energy_boron - energy_si - 4 * (E_BSi - E_SiSi)
chem_lattice = np.mean(np.where(ge_a, 0.0, np.exp(-exchange / kT)))
# sampling error of the mean is about 0.001
assert abs(chem_lattice / chem - 1) < 6e-3


# 2. Strain energy from the cubic elastic energy, normal strain relaxed
def elastic_per_site(y):
    e_in = -(kappa * x + beta * y)

    def density(e_z):
        return (0.5 * C11 * (2 * e_in**2 + e_z**2)
                + C12 * (e_in**2 + 2 * e_in * e_z))
    return omega * GPa_nm3 * minimize_scalar(density).fun


step = 1e-3
W_numeric = (elastic_per_site(step) - elastic_per_site(-step)) / (2 * step)
assert abs(W_numeric / W - 1) < 1e-4 and W < 0

# 3. Minimum of the total free energy of two equal neutral regions
unit = 1e19
class_share = np.array([comb(4, j) * x**j * (1 - x)**(4 - j)
                        for j in range(5)])
sites_L = site_density / unit * (1 - x) * class_share
sites_S = site_density / unit


def ideal(c, states):
    return c * (np.log(c / states) - 1)


def free_energy(z, total, beyond_dilute):
    weights = np.exp(np.append(z[:5], 0.0))
    pop = total * weights / weights.sum()
    b_L, b_S = pop[:5], pop[5]
    n_L, n_S = np.exp(z[5:])
    h_L, h_S = b_L.sum() + n_L, b_S + n_S
    F = ideal(b_L, sites_L).sum() + ideal(b_S, sites_S)
    F += (b_L * np.arange(5)).sum() * w / kT
    y_L, y_S = b_L.sum() / sites_S, b_S / sites_S
    F += sites_S * OM / kT * 2 * kappa * x * beta * y_L
    if beyond_dilute:
        F += sites_S * OM / kT * beta**2 * (y_L**2 + y_S**2)
        F += ((sites_L - b_L) * np.log1p(-b_L / sites_L) + b_L).sum()
        F += (sites_S - b_S) * np.log1p(-b_S / sites_S) + b_S
    F += ideal(h_L, Nv_L / unit) - h_L * dEv / kT + ideal(h_S, Nv_S / unit)
    F += ideal(n_L, Nc_L / unit) + n_L * (dEv + gap_L) / kT
    F += ideal(n_S, Nc_S / unit) + n_S * gap_S / kT
    return F


def minimum_ratio(beyond_dilute):
    total = (N_S + N_L) / unit
    start = np.append(np.log(class_share), np.log([0.1, 0.1]))
    best = minimize(free_energy, start, args=(total, beyond_dilute),
                    method="BFGS", jac="3-point",
                    options={"gtol": 1e-8, "maxiter": 1000})
    weights = np.exp(best.x[:5]).sum()
    return weights, total * unit / (1 + weights)


m_min, N_min = minimum_ratio(False)
assert abs(m_min / closed_ratio(N_min, K) - 1) < 1e-3
m_dense, N_dense = minimum_ratio(True)
dense_change = m_dense / closed_ratio(N_dense, K) - 1


# 4. Root finding for the Fermi level, also with degeneracy and bound holes
def fermi_half(eta):
    value = quad(lambda r: r * r / (1 + np.exp(r * r - eta)), 0, 9)[0]
    return 4 / np.sqrt(np.pi) * value


def root_ratio(N, ln_s, degenerate=False, bound=0.0):
    occupation = fermi_half if degenerate else np.exp

    def net(eta, Nv, Nc, gap):
        return Nv * occupation(eta) - Nc * np.exp(-gap / kT - eta)
    eta_S = brentq(lambda h: net(h, Nv_S, Nc_S, gap_S)
                   - N / (1 + bound * np.exp(h)), -25, 12)
    ion_S = N / (1 + bound * np.exp(eta_S))
    scale = ion_S * np.exp(ln_s + dEv / kT + eta_S)
    eta_L = brentq(lambda h: net(h, Nv_L, Nc_L, gap_L)
                   - scale * np.exp(-h), -25, 12)
    return scale * np.exp(-eta_L) * (1 + bound * np.exp(eta_L)) / N


ln_s = np.log(s)
dopings = [1e17, 1e18, 1e19, 3e19]
for N in dopings:
    assert abs(root_ratio(N, ln_s) / closed_ratio(N, K) - 1) < 1e-6
m_low, m_high = K * ni_S / ni_L, np.sqrt(K)
assert abs(root_ratio(1e14, ln_s) / m_low - 1) < 1e-3
assert abs(root_ratio(1e23, ln_s) / m_high - 1) < 1e-3
response = 1 - N_L / (2 * p_L)
d = 1e-3
response_num = np.log(root_ratio(N_S, ln_s + d)
                      / root_ratio(N_S, ln_s - d)) / (2 * d)
assert abs(response_num - response) < 1e-4


# 5. Poisson equation with mobile boron ions, holes and electrons
def boron_profile(ln_jump, offset, half_nm, h=0.05):
    count_S, count_L = round(25 / h), round(half_nm / h)
    count = count_S + count_L
    layer = np.arange(count) >= count_S
    boron = np.where(layer, N_S * np.exp(ln_jump), N_S)
    holes = np.where(layer, p_S * Nv_L / Nv_S * np.exp(offset / kT), p_S)
    step_c = offset + gap_L - gap_S
    n_far = ni_S**2 / p_S
    electrons = np.where(layer, n_far * Nc_L / Nc_S * np.exp(-step_c / kT),
                         n_far)
    c = q_e * 1e6 * 1e-18 / (eps_r * epsilon_0 * kT)
    diag = np.full(count, -2.0)
    diag[0], diag[-1] = -3.0, -1.0
    u = np.zeros(count)
    for _ in range(100):
        plus, minus = holes * np.exp(-u), (electrons + boron) * np.exp(u)
        lap = diag * u
        lap[1:] += u[:-1]
        lap[:-1] += u[1:]
        residual = lap / h**2 + c * (plus - minus)
        bands = np.full((3, count), 1 / h**2)
        bands[1] = diag / h**2 - c * (plus + minus)
        change = np.clip(solve_banded((1, 1), bands, -residual), -1, 1)
        u += change
        if np.max(np.abs(change)) < 1e-11:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    return boron * np.exp(u), u, count_S


thick, u_thick, first = boron_profile(ln_s, dEv, 15.0)
assert abs(thick[-1] / N_S / m - 1) < 1e-3
assert abs(u_thick[-1] - np.log(fermi)) < 1e-3
dipole = 0.05
shifted, u_shifted, first = boron_profile(ln_s - dipole / kT,
                                          dEv + dipole, 15.0)
assert abs(shifted[-1] / N_S / m - 1) < 1e-3
assert abs(u_shifted[-1] - u_thick[-1]) > 0.1
thin, u_thin, first = boron_profile(ln_s, dEv, layer_nm / 2)
m_mid, m_mean = thin[-1] / N_S, thin[first:].mean() / N_S

# 6. Sizes of neglected effects
m_degenerate = root_ratio(N_S, ln_s, degenerate=True)
bound_weight = 4 * np.exp(0.045 / kT)
m_bound = root_ratio(N_S, ln_s, bound=bound_weight)


def debye(N, p, ni):
    charges = (N + p + ni**2 / p) * 1e6
    return 1e9 * np.sqrt(eps_r * epsilon_0 * kT / (q_e * charges))


lam_S, lam_L = debye(N_S, p_S, ni_S), debye(N_L, p_L, ni_L)
coulomb = q_e * 1e9 / (8 * np.pi * eps_r * epsilon_0)
pair_shift = -2 * coulomb * (1 / lam_L - 1 / lam_S)
m_coulomb = closed_ratio(N_S, K * np.exp(-pair_shift / kT))
hole_beta = 2.0 / ((C11 + 2 * C12) * omega * GPa_nm3)
hole_W = 2 * OM * kappa * x * hole_beta
m_hole = closed_ratio(N_S, K * np.exp(-hole_W / kT))
misfit = kappa * x
density_change = misfit * (1 + 2 * C12 / C11)
burgers = (8 * omega)**(1 / 3) / np.sqrt(2)
nu = C12 / (C11 + C12)
h_crit = 10.0
for _ in range(200):
    h_crit = (burgers * (1 - nu / 4) / (4 * np.pi * misfit * (1 + nu))
              * (np.log(h_crit / burgers) + 1))
D_B, D_Ge = 3e-16, 3e-18
t_B = (layer_nm / 2 * 1e-7)**2 / D_B
ge_length = np.sqrt(D_Ge * t_B) * 1e7

print(f"T = {T:.0f} K, kT = {kT:.4f} eV, x = {x:.2f}")
print(f"boron in Si = {N_S:.2e} cm^-3, sites = {site_density:.1e} cm^-3")
print(f"C11, C12 = {C11:.0f}, {C12:.0f} GPa; M = {M:.1f} GPa")
print(f"kappa = {kappa:.3f}, beta = {beta:.2f}, Omega = {omega:.3f} nm^3")
print(f"Omega*M = {OM:.2f} eV, misfit = {100*misfit:.2f} %")
print(f"layer in-plane stress = {-M*misfit:.2f} GPa")
print(f"B-Ge bond exchange energy w = {w:.3f} eV")
print(f"valence offset = {dEv:.2f} eV; gaps S, L = {gap_S}, {gap_L} eV")
print(f"Nv S, L = {Nv_S:.2e}, {Nv_L:.2e} cm^-3")
print(f"Nc S, L = {Nc_S:.2e}, {Nc_L:.2e} cm^-3")
print(f"n_i S, L = {ni_S:.3e}, {ni_L:.3e} cm^-3")
print(f"strain energy W = {W:.4f} eV (numerical {W_numeric:.4f} eV)")
print(f"site factor = {1-x:.3f}, bond factor = {bond_factor(w):.4f}")
print(f"chemical factor = {chem:.4f} (lattice {chem_lattice:.4f})")
print(f"strain factor = {strain:.4f}")
print(f"Fermi-level factor = {fermi:.4f}")
print(f"kT ln(chemical) = {kT*np.log(chem):.4f} eV")
print(f"kT ln(strain) = {kT*np.log(strain):.4f} eV")
print(f"kT ln(Fermi) = e*dphi = {kT*np.log(fermi):.4f} eV")
print(f"s (jump at the plane) = {s:.4f}, v = {v:.4f}, K = {K:.4f}")
print(f"holes S, L = {p_S:.3e}, {p_L:.3e} cm^-3")
print(f"RATIO m = {m:.4f}, boron in layer = {N_L:.3e} cm^-3")
print(f"m from free-energy minimum = {m_min:.4f} at {N_min:.3e} cm^-3")
print(f"m from Poisson, thick layer = {thick[-1]/N_S:.4f}")
for N in dopings:
    r = closed_ratio(N, K)
    print(f"boron in Si {N:.0e} cm^-3: m = {r:.3f}, Fermi = {r/s:.3f}")
print(f"limits of m: low doping {m_low:.3f}, high doping {m_high:.3f}")
print(f"d ln m/d ln K = {response:.4f} (numerical {response_num:.4f})")
print(f"m with W = 0: {closed_ratio(N_S, K/strain):.3f}")
for bond in (-0.04, 0.0):
    K_bond = K * bond_factor(bond) / bond_factor(w)
    print(f"m with w = {bond:.2f} eV: {closed_ratio(N_S, K_bond):.3f}")
print(f"dipole {dipole} eV: Poisson m = {shifted[-1]/N_S:.4f}, "
      f"e*dphi = {kT*u_shifted[-1]:.4f} eV")
print(f"screening lengths S, L = {lam_S:.2f}, {lam_L:.2f} nm")
print(f"{layer_nm:.0f} nm layer: m middle {m_mid:.3f}, mean {m_mean:.3f}")
print(f"m with degenerate holes = {m_degenerate:.3f}")
print(f"m with unscreened bound holes (45 meV) = {m_bound:.3f}")
print(f"Coulomb correlation {pair_shift:.4f} eV: m = {m_coulomb:.3f}")
print(f"self-stress and crowding change m by {100*dense_change:.2f} %")
print(f"hole lattice part (2 eV potential) {hole_W:.4f} eV: m = {m_hole:.3f}")
print(f"atomic volume increase in layer = {100*density_change:.2f} %")
print(f"critical thickness, uncapped layer = {h_crit:.1f} nm")
print(f"rough D of B, Ge = {D_B:.0e}, {D_Ge:.0e} cm^2/s")
print(f"boron time over half layer = {t_B:.0f} s")
print(f"Ge diffusion length in that time = {ge_length:.2f} nm")
print("success")
```

It prints:

```
T = 1123 K, kT = 0.0968 eV, x = 0.20
boron in Si = 1.00e+19 cm^-3, sites = 5.0e+22 cm^-3
C11, C12 = 166, 64 GPa; M = 180.7 GPa
kappa = 0.042, beta = -0.27, Omega = 0.020 nm^3
Omega*M = 22.55 eV, misfit = 0.84 %
layer in-plane stress = -1.52 GPa
B-Ge bond exchange energy w = 0.040 eV
valence offset = 0.15 eV; gaps S, L = 0.83, 0.66 eV
Nv S, L = 2.20e+20, 1.32e+20 cm^-3
Nc S, L = 2.00e+20, 1.40e+20 cm^-3
n_i S, L = 2.879e+18, 4.491e+18 cm^-3
strain energy W = -0.1023 eV (numerical -0.1023 eV)
site factor = 0.800, bond factor = 0.7554
chemical factor = 0.6044 (lattice 0.6045)
strain factor = 2.8778
Fermi-level factor = 1.2986
kT ln(chemical) = -0.0487 eV
kT ln(strain) = 0.1023 eV
kT ln(Fermi) = e*dphi = 0.0253 eV
s (jump at the plane) = 1.7392, v = 2.8270, K = 4.9166
holes S, L = 1.077e+19, 2.345e+19 cm^-3
RATIO m = 2.2585, boron in layer = 2.258e+19 cm^-3
m from free-energy minimum = 2.2585 at 1.000e+19 cm^-3
m from Poisson, thick layer = 2.2585
boron in Si 1e+17 cm^-3: m = 3.098, Fermi = 1.782
boron in Si 1e+18 cm^-3: m = 2.766, Fermi = 1.591
boron in Si 1e+19 cm^-3: m = 2.258, Fermi = 1.299
boron in Si 3e+19 cm^-3: m = 2.222, Fermi = 1.278
limits of m: low doping 3.152, high doping 2.217
d ln m/d ln K = 0.5183 (numerical 0.5183)
m with W = 0: 1.288
m with w = -0.04 eV: 3.186
m with w = 0.00 eV: 2.610
dipole 0.05 eV: Poisson m = 2.2585, e*dphi = 0.0753 eV
screening lengths S, L = 1.70, 1.16 nm
10 nm layer: m middle 2.252, mean 2.205
m with degenerate holes = 2.209
m with unscreened bound holes (45 meV) = 3.489
Coulomb correlation -0.0343 eV: m = 2.712
self-stress and crowding change m by -0.46 %
hole lattice part (2 eV potential) 0.0206 eV: m = 2.021
atomic volume increase in layer = 1.49 %
critical thickness, uncapped layer = 11.7 nm
rough D of B, Ge = 3e-16, 3e-18 cm^2/s
boron time over half layer = 833 s
Ge diffusion length in that time = 0.50 nm
success
```
